**Fringe spacing of a porous film gives its group index**

For a film of thickness L, neighbouring reflectance maxima at photon energies E1 < E2 give N = πħc/[L(E2 − E1)]. The program asserts that, for a non-absorbing film and wafer, N equals the average over the gap of the group index n_g = n + E dn/dE, where n is the phase index. It finds the maxima from a transfer-matrix reflectance divided by that of the bare wafer, and compares N with a separate integral of n_g. For a 2000 nm model film of porosity 0.70, the output shows N = 1.809 against n = 1.613 at the middle of the gap. Further assertions cover a film without dispersion, where N = n, and an absorption band, where N = 1.493 lies below n = 1.600. The program also recovers the correct fringe order, 10, for an absorbing film; for the non-absorbing film the estimate E1/(E2 − E1) gives 11.27. Of the neglected effects, at the sizes chosen, oxidation of 10 % of the skeleton changes N most: N then lies 0.083 below the fresh film's average n_g over the same gap, and still exceeds n.

## Program and output

```python
"""Fringe spacing of a thin film measures the group index, not the phase index.

Result under test: neighbouring maxima E1 < E2 of (film on wafer)/(bare wafer)
reflectance give N = pi*hbar*c/(L*(E2-E1)), which equals the average over
[E1, E2] of n_g = n + E*dn/dE and exceeds n wherever n rises with E.
E: photon energy (eV), L: film thickness (nm), n: phase index, n_g: group index.
Film: solid skeleton with one resonance, mixed with void by the Bruggeman rule.
Parameters are rough values in the regime of porous silicon on silicon.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar

HBARC = sc.hbar * sc.c / sc.e * 1e9      # eV nm
THICKNESS = 2000.0                       # nm
POROSITY = 0.70
RESONANCE = 4.0                          # eV
STRENGTH = 160.0                         # eV^2
WIDTH = 0.07                             # eV, used only for the absorbing case
TARGET = 2.0                             # eV


def skeleton_eps(energy, resonance=RESONANCE, width=0.0):
    return 1 + STRENGTH / (resonance**2 - energy**2 - 1j * width * energy)


def wafer_index(energy, width=0.0):
    return np.sqrt(skeleton_eps(energy, width=width))


def film_index(energy, porosity=POROSITY, resonance=RESONANCE, width=0.0):
    """Closed solution of the two-phase Bruggeman equation."""
    solid = skeleton_eps(energy, resonance, width)
    b = (3 * (1 - porosity) - 1) * solid + 3 * porosity - 1
    return np.sqrt((b + np.sqrt(b**2 + 8 * solid)) / 4)


def mixture_index(fractions, permittivities):
    """Newton solution of the Bruggeman equation for any number of phases."""
    x = 1.0 + 0 * permittivities[0]
    for _ in range(40):
        value = sum(f * (e - x) / (e + 2 * x)
                    for f, e in zip(fractions, permittivities))
        slope = sum(-3 * f * e / (e + 2 * x)**2
                    for f, e in zip(fractions, permittivities))
        x = x - value / slope
    return np.sqrt(x)


def index_slope(energy):
    """dn/dE of the lossless film by the chain rule."""
    solid = skeleton_eps(energy).real
    n = film_index(energy).real
    a = 3 * (1 - POROSITY) - 1
    b = a * solid + 3 * POROSITY - 1
    film_per_solid = (1 + a * n**2) / (4 * n**2 - b)
    solid_slope = 2 * energy * STRENGTH / (RESONANCE**2 - energy**2)**2
    return film_per_solid * solid_slope / (2 * n)


def group_index(energy):
    return film_index(energy).real + energy * index_slope(energy)


def reflectance(energy, layers, substrate, sine=0.0):
    """Transfer matrix, field parallel to the surface; sine = sin(angle in air)."""
    field = 1.0 + 0j
    q_sub = np.sqrt(substrate**2 - sine**2 + 0j)
    magnetic = q_sub
    for index, depth in reversed(layers):
        q = np.sqrt(index**2 - sine**2 + 0j)
        phase = q * energy * depth / HBARC
        c, s = np.cos(phase), np.sin(phase)
        field, magnetic = (field * c - 1j * magnetic * s / q,
                           magnetic * c - 1j * q * field * s)
    q_air = np.sqrt(1 - sine**2)
    return abs((q_air * field - magnetic) / (q_air * field + magnetic))**2


def ratio_curve(film, thickness=THICKNESS, wafer=wafer_index, sine=0.0):
    def curve(energy):
        top = reflectance(energy, [(film(energy), thickness)],
                          wafer(energy), sine)
        return top / reflectance(energy, [], wafer(energy), sine)
    return curve


def fringe_maxima(curve, low=1.6, high=2.4):
    grid = np.linspace(low, high, 1601)
    v = curve(grid)
    peaks = np.where((v[1:-1] > v[:-2]) & (v[1:-1] >= v[2:]))[0] + 1
    return np.array([minimize_scalar(
        lambda e: -curve(e), bounds=(grid[i - 1], grid[i + 1]),
        method="bounded", options={"xatol": 1e-9}).x for i in peaks])


def fringe_pair(curve, low=1.6, high=2.4):
    found = fringe_maxima(curve, low, high)
    k = np.searchsorted(found, TARGET)
    assert 0 < k < len(found)
    return found[k - 1], found[k]


def spacing_index(pair, thickness=THICKNESS):
    return np.pi * HBARC / (thickness * (pair[1] - pair[0]))


def mean_group(film, pair):
    low, high = pair
    return (film(high).real * high - film(low).real * low) / (high - low)


# Film model: closed formula and slope against the Newton solution
def newton_film(energy):
    return mixture_index([1 - POROSITY, POROSITY],
                         [skeleton_eps(energy), 1.0]).real


for e in (0.5, 1.5, 2.0, 2.4):
    assert abs(newton_film(e) - film_index(e).real) < 1e-10
    numeric = (newton_film(e + 1e-4) - newton_film(e - 1e-4)) / 2e-4
    assert abs(numeric - index_slope(e)) < 1e-6

# Main case: maxima of the computed spectrum
ideal = ratio_curve(film_index)
E1, E2 = fringe_pair(ideal)
gap, middle = E2 - E1, (E1 + E2) / 2
N = spacing_index((E1, E2))
n1, n2, n_mid = (film_index(e).real for e in (E1, E2, middle))
ng_mid = group_index(middle)
half_waves = [n * e * THICKNESS / (np.pi * HBARC)
              for n, e in ((n1, E1), (n2, E2))]
order = int(round(half_waves[0]))
assert abs(half_waves[0] - order) < 1e-5
assert abs(half_waves[1] - order - 1) < 1e-5
assert abs(ideal(E1) - 1) < 1e-9 and abs(ideal(E2) - 1) < 1e-9
assert np.max(ideal(np.linspace(1.6, 2.4, 4001))) < 1 + 1e-12
average = quad(group_index, E1, E2)[0] / gap
assert abs(N - average) < 1e-5
assert N > n2 > n_mid > n1
h = 0.02
curvature = (group_index(middle + h) - 2 * ng_mid
             + group_index(middle - h)) / h**2
correction = gap**2 * curvature / 24
assert abs((N - ng_mid) - correction) < 0.1 * abs(correction)

# The same spacing evaluated in atomic units, then converted
bohr_nm = sc.physical_constants["Bohr radius"][0] * 1e9
hartree_ev = sc.physical_constants["Hartree energy in eV"][0]
light_speed_au = 1 / sc.alpha
predicted_gap = (np.pi * light_speed_au / (ng_mid * THICKNESS / bohr_nm)
                 * hartree_ev)
assert abs(predicted_gap / gap - 1) < 2e-3   # midpoint rule, finite gap

# Control without dispersion: both indices must agree
flat_pair = fringe_pair(ratio_curve(lambda e: 1.6 + 0 * e))
N_flat = spacing_index(flat_pair)
assert abs(N_flat - 1.6) < 1e-5

# Absorption band: n falls with energy, the inequality must reverse
BAND_L, BAND_K, BAND_W = 20000.0, 0.005, 0.2


def band_index(energy):
    half = BAND_W / 2
    return 1.6 - BAND_K * half / (energy - TARGET + 1j * half)


band_pair = fringe_pair(ratio_curve(band_index, BAND_L,
                                    lambda e: 3.8 + 0 * e), 1.9, 2.1)
N_band = spacing_index(band_pair, BAND_L)
n_band = band_index(sum(band_pair) / 2).real
assert abs(N_band - mean_group(band_index, band_pair)) < 0.02
assert N_band < n_band - 0.05

# Fourier peak of the fringes
grid = np.linspace(1.6, 2.4, 1601)
signal = ideal(grid)
signal = (signal - signal.mean()) * np.hanning(grid.size)
trial = np.linspace(1.2, 2.5, 1301)
spectrum = abs(np.exp(2j * np.outer(trial, grid) * THICKNESS / HBARC) @ signal)
N_fourier = trial[np.argmax(spectrum)]
assert abs(N_fourier - group_index(TARGET)) < 0.03   # broad window average

# Consequences of mistaking one index for the other
wrong_porosity = brentq(lambda p: film_index(middle, p).real - N, 0.3, 0.9)
wrong_thickness = np.pi * HBARC / (n_mid * gap)
naive_order = E1 / gap
assert wrong_porosity < POROSITY and wrong_thickness > THICKNESS
assert abs(naive_order - order * N / n1) < 1e-4


# Order search on an absorbing film: the right labels make n(E) smooth and even
def lossy_film(energy):
    return film_index(energy, width=WIDTH)


def lossy_wafer(energy):
    return wafer_index(energy, width=WIDTH)


lossy = ratio_curve(lossy_film, wafer=lossy_wafer)
series = fringe_maxima(lossy, 0.35, 2.2)
residuals = {}
for start in range(1, 9):
    labels = start + np.arange(series.size)
    n_try = np.pi * HBARC * labels / (THICKNESS * series)
    fit = np.polyfit(series**2, n_try, 2)
    residuals[start] = np.sqrt(np.mean(
        (n_try - np.polyval(fit, series**2))**2))
ranked = sorted(residuals, key=residuals.get)
nearest = np.argmin(abs(series - E1))
found_order = ranked[0] + nearest
found_n = np.pi * HBARC * found_order / (THICKNESS * series[nearest])
assert found_order == order
assert abs(found_n - film_index(series[nearest]).real) < 0.01

# Neglected effects: change of N against the ideal film over the same gap
nodes, weights = np.polynomial.hermite_e.hermegauss(9)
weights = weights / weights.sum()
ROUGHNESS = 10.0                         # nm, rms, slow thickness variation


def raw_curve(energy):
    return reflectance(energy, [(film_index(energy), THICKNESS)],
                       wafer_index(energy))


def graded_curve(energy):
    layers = [(film_index(energy, p), THICKNESS / 20)
              for p in 0.68 + 0.04 * (np.arange(20) + 0.5) / 20]
    return (reflectance(energy, layers, wafer_index(energy))
            / reflectance(energy, [], wafer_index(energy)))


def rough_curve(energy):
    return sum(w * ratio_curve(film_index, THICKNESS + ROUGHNESS * x)(energy)
               for x, w in zip(nodes, weights))


def shift(curve):
    pair = fringe_pair(curve)
    return spacing_index(pair) - mean_group(film_index, pair)


reading_effects = {
    "absorption in film and wafer": shift(lossy),
    "spectrum not divided by wafer": shift(raw_curve),
    "ray at 10 degrees": shift(ratio_curve(
        film_index, sine=np.sin(np.radians(10)))),
    "porosity 0.68 to 0.72 in depth": shift(graded_curve),
    "pore front rough by 10 nm rms": shift(rough_curve),
    "thickness taken 1 % too large": spacing_index(
        (E1, E2), 1.01 * THICKNESS) - N,
}
for change in reading_effects.values():
    assert abs(change) < 0.25 * (N - n_mid)

OXIDISED, SWELLING, OXIDE_EPS = 0.10, 2.2, 2.1
solid_left = (1 - POROSITY) * (1 - OXIDISED)
oxide = (1 - POROSITY) * OXIDISED * SWELLING


def oxidised_film(energy):
    return mixture_index([solid_left, oxide, 1 - solid_left - oxide],
                         [skeleton_eps(energy), OXIDE_EPS, 1.0])


material_effects = {
    "warming, resonance -0.01 eV": lambda e: film_index(e, resonance=3.99),
    "confinement, resonance +0.1 eV": lambda e: film_index(e, resonance=4.1),
    "10 % of skeleton oxidised": oxidised_film,
}
material_rows = []
for name, film in material_effects.items():
    pair = fringe_pair(ratio_curve(film))
    N_new = spacing_index(pair)
    assert N_new > film(pair[1]).real
    material_rows.append((name, N_new - mean_group(film_index, pair),
                          N_new - film(sum(pair) / 2).real))

print(f"film thickness: {THICKNESS:.0f} nm; porosity: {POROSITY:.2f}")
print(f"skeleton resonance: {RESONANCE:.1f} eV; strength: {STRENGTH:.0f} eV^2")
print(f"hbar*c: {HBARC:.4f} eV nm; c: {light_speed_au:.3f} a.u.")
print(f"lower maximum E1: {E1:.5f} eV; upper maximum E2: {E2:.5f} eV")
print(f"spacing: {gap:.5f} eV; midpoint: {middle:.5f} eV")
print(f"predicted spacing from n_g at midpoint: {predicted_gap:.5f} eV")
print(f"skeleton permittivity at midpoint: {skeleton_eps(middle).real:.4f}")
print(f"wafer index at midpoint: {wafer_index(middle).real:.4f}")
print(f"phase index at E1, midpoint, E2: {n1:.4f}, {n_mid:.4f}, {n2:.4f}")
print(f"dn/dE at midpoint: {index_slope(middle):.5f} per eV")
print(f"group index at midpoint: {ng_mid:.4f}")
print(f"index N from spacing: {N:.4f}; mean n_g over gap: {average:.4f}")
print(f"N - n_g(midpoint): {N - ng_mid:.6f}; formula: {correction:.6f}")
print(f"N above phase index at midpoint: {100 * (N / n_mid - 1):.1f} %")
print(f"Fourier-peak index: {N_fourier:.3f}; n_g at {TARGET:.1f} eV: "
      f"{group_index(TARGET):.3f}")
print(f"no-dispersion control: N = {N_flat:.5f} for n = 1.6")
print(f"band model: L {BAND_L:.0f} nm, peak k {BAND_K}, width {BAND_W} eV")
print(f"band model: N = {N_band:.3f}, n = {n_band:.3f}")
print(f"porosity if N is taken for n: {wrong_porosity:.3f}")
print(f"thickness if n is used for n_g: {wrong_thickness:.0f} nm = "
      f"{10 * wrong_thickness:.0f} angstrom")
print(f"true order at E1: {order}; naive order E1/spacing: {naive_order:.2f}")
print(f"order search, absorbing film: {series.size} maxima from "
      f"{series[0]:.3f} to {series[-1]:.3f} eV")
print(f"best lowest order: {ranked[0]}, rms misfit {residuals[ranked[0]]:.5f}")
print(f"next best: {ranked[1]}, rms misfit {residuals[ranked[1]]:.5f}")
print(f"recovered order near E1: {found_order}; phase index: {found_n:.4f} "
      f"at {series[nearest]:.4f} eV")
print(f"absorbing case: damping {WIDTH} eV; k at midpoint: film "
      f"{lossy_film(middle).imag:.4f}, wafer {lossy_wafer(middle).imag:.4f}")
print("effects on the reading, change of N (rough = slow thickness variation):")
for name, change in reading_effects.items():
    print(f"  {name}: {change:+.5f}")
print("film changed: N - (fresh mean n_g over same gap), new N - n:")
for name, change, excess in material_rows:
    print(f"  {name}: {change:+.4f}, {excess:.4f}")
print("all good")
```

It prints:

```
film thickness: 2000 nm; porosity: 0.70
skeleton resonance: 4.0 eV; strength: 160 eV^2
hbar*c: 197.3270 eV nm; c: 137.036 a.u.
lower maximum E1: 1.93171 eV; upper maximum E2: 2.10309 eV
spacing: 0.17139 eV; midpoint: 2.01740 eV
predicted spacing from n_g at midpoint: 0.17144 eV
skeleton permittivity at midpoint: 14.4115
wafer index at midpoint: 3.7962
phase index at E1, midpoint, E2: 1.6046, 1.6126, 1.6212
dn/dE at midpoint: 0.09687 per eV
group index at midpoint: 1.8080
index N from spacing: 1.8086; mean n_g over gap: 1.8086
N - n_g(midpoint): 0.000544; formula: 0.000544
N above phase index at midpoint: 12.2 %
Fourier-peak index: 1.805; n_g at 2.0 eV: 1.802
no-dispersion control: N = 1.60000 for n = 1.6
band model: L 20000 nm, peak k 0.005, width 0.2 eV
band model: N = 1.493, n = 1.600
porosity if N is taken for n: 0.638
thickness if n is used for n_g: 2243 nm = 22431 angstrom
true order at E1: 10; naive order E1/spacing: 11.27
order search, absorbing film: 10 maxima from 0.404 to 2.103 eV
best lowest order: 2, rms misfit 0.00009
next best: 3, rms misfit 0.06818
recovered order near E1: 10; phase index: 1.6048 at 1.9314 eV
absorbing case: damping 0.07 eV; k at midpoint: film 0.0034, wafer 0.0209
effects on the reading, change of N (rough = slow thickness variation):
  absorption in film and wafer: +0.00046
  spectrum not divided by wafer: -0.00044
  ray at 10 degrees: -0.00821
  porosity 0.68 to 0.72 in depth: +0.00049
  pore front rough by 10 nm rms: +0.00003
  thickness taken 1 % too large: -0.01791
film changed: N - (fresh mean n_g over same gap), new N - n:
  warming, resonance -0.01 eV: +0.0035, 0.1970
  confinement, resonance +0.1 eV: -0.0347, 0.1861
  10 % of skeleton oxidised: -0.0833, 0.1734
all good
```
